# Why poorly wetting metals form islands on oxides, and form them late: test program

```python
# Result under test: islands beat a film on a poorly wetted substrate because
# the spreading coefficient S = g_sub - g_met - g_int is negative. The factor
# f = (2+c)(1-c)^2/4, c = cos(contact angle), only scales the island barrier
#   G_cap = 16 pi g_met^3 f / (3 drive^2),
# which is at most 3/4 of the barrier of a flat disc of any height with
# vertical walls. Sloping walls, not treated here, can lower the disc barrier.
# g_met, g_sub, g_int: energies per area of metal surface, bare substrate and
# interface (eV/A^2); drive: free-energy gain per volume of metal (eV/A^3).
# Isotropic continuum model; no strain, facets, line tension or defects.
import numpy as np
from numpy.polynomial import chebyshev as cheb
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar, brentq
from scipy.constants import physical_constants

HARTREE = physical_constants["Hartree energy in eV"][0]
PI = np.pi

# Round model parameters
g_met, g_sub, g_int = 0.05, 0.03, 0.04
g_int_better = 0.015
atom_volume, layer, d_mu, temperature = 15.0, 2.5, 0.30, 0.05
drive = d_mu / atom_volume


def factor(c):
    return (2 + c) * (1 - c)**2 / 4


def cap_formula(c, gain=drive):
    return 16 * PI * g_met**3 * factor(c) / (3 * gain**2)


def cap_volume_and_cost(radius, interface):
    """Integrate a spherical cap; return volume and total surface cost."""
    c = (g_sub - interface) / g_met
    volume = quad(lambda z: PI * (radius**2 - (z + radius * c)**2),
                  0, radius * (1 - c))[0]
    area = quad(lambda a: 2 * PI * radius**2 * np.sin(a), 0, np.arccos(c))[0]
    base = PI * radius**2 * (1 - c**2)
    return volume, g_met * area + (interface - g_sub) * base


def cap_energy(radius, interface, gain=drive):
    volume, cost = cap_volume_and_cost(radius, interface)
    return cost - gain * volume


def cap_barrier(interface, gain=drive):
    """Locate the maximum of the cap free energy numerically."""
    found = minimize_scalar(lambda r: -cap_energy(r, interface, gain),
                            bounds=(0.05, 5 * g_met / gain), method="bounded",
                            options={"xatol": 1e-7})
    return found.x, -found.fun


def disc_energy(radius, height, interface):
    area = PI * radius**2
    return (area * (g_met + interface - g_sub) - area * height * drive
            + 2 * PI * radius * height * g_met)


def disc_barrier(height, interface):
    """Locate the maximum over disc radius, searching in log radius."""
    found = minimize_scalar(
        lambda q: -disc_energy(np.exp(q), height, interface),
        bounds=(-4, 8), method="bounded", options={"xatol": 1e-9})
    return -found.fun


# Free droplet shape: log of the distance from the base centre is a series in
# the cosine u of the polar angle. No contact angle or sphere is imposed.
nodes, weights = np.polynomial.legendre.leggauss(50)
u_nodes, u_weights = (nodes + 1) / 2, weights / 2


def scaled_shape_cost(coefficients, interface):
    series = np.concatenate(([0.0], coefficients))
    distance = np.exp(cheb.chebval(2 * u_nodes - 1, series))
    slope = 2 * cheb.chebval(2 * u_nodes - 1, cheb.chebder(series))
    area = 2 * PI * np.sum(u_weights * distance**2
                           * np.sqrt(1 + (1 - u_nodes**2) * slope**2))
    volume = 2 * PI / 3 * np.sum(u_weights * distance**3)
    base = PI * np.exp(2 * cheb.chebval(-1.0, series))
    cost = area + (interface - g_sub) / g_met * base
    return cost / volume**(2 / 3)


def relax_shape(interface):
    found = minimize(scaled_shape_cost, np.zeros(7), args=(interface,),
                     method="BFGS", options={"gtol": 1e-7, "maxiter": 400})
    series = np.concatenate(([0.0], found.x))
    edge_slope = 2 * cheb.chebval(-1.0, cheb.chebder(series))
    return found.fun, -edge_slope / np.sqrt(1 + edge_slope**2)


# The relaxed shape must have the cap's cost and Young's contact angle.
for c_test in (-0.5, -0.2, 0.2, 0.6):
    cost_free, c_free = relax_shape(g_sub - g_met * c_test)
    cost_cap = (36 * PI * factor(c_test))**(1 / 3)
    assert abs(cost_free / cost_cap - 1) < 1e-5
    assert abs(c_free - c_test) < 5e-3

# Cap barriers, their rise with angle, and the lower bound on disc barriers.
previous = np.inf
for c_test in np.linspace(-0.9, 0.9, 7):
    interface = g_sub - g_met * c_test
    r_peak, g_peak = cap_barrier(interface)
    assert abs(g_peak / cap_formula(c_test) - 1) < 1e-6
    assert abs(r_peak / (2 * g_met / drive) - 1) < 1e-3
    assert g_peak < previous
    previous = g_peak
    spread_cost = g_met + interface - g_sub
    for multiple in (1.1, 1.5, 2.0, 3.0, 6.0):
        height = multiple * spread_cost / drive
        g_disc = disc_barrier(height, interface)
        formula = PI * (height * g_met)**2 / (height * drive - spread_cost)
        assert abs(g_disc / formula - 1) < 1e-6
        assert g_peak <= 0.75 * g_disc * (1 + 1e-6)
        bound = (2 + c_test) * (1 - c_test) / 3
        assert g_peak <= bound * g_disc * (1 + 1e-6)

# Without a positive driving force no contact angle makes islands grow.
radii = np.linspace(0.5, 60, 40)
for c_test in (-0.8, 0.0, 0.8):
    for gain in (0.0, -0.005):
        curve = [cap_energy(r, g_sub - g_met * c_test, gain) for r in radii]
        assert np.all(np.diff(curve) > 0)

# Worked example
c_poor = (g_sub - g_int) / g_met
c_better = (g_sub - g_int_better) / g_met
spreading = g_sub - g_met - g_int
spreading_better = g_sub - g_met - g_int_better
r_star, g_star = cap_barrier(g_int)
r_better, g_better = cap_barrier(g_int_better)
atoms_poor = cap_volume_and_cost(r_star, g_int)[0] / atom_volume
atoms_better = cap_volume_and_cost(r_better, g_int_better)[0] / atom_volume
shape_cost, c_relaxed = relax_shape(g_int)

# A monolayer disc is uphill at every radius on the poor substrate only.
wide = np.geomspace(0.1, 1e4, 300)
assert np.all(np.diff(disc_energy(wide, layer, g_int)) > 0)
assert disc_energy(1e4, layer, g_int_better) < 0
mono_better = disc_barrier(layer, g_int_better)

# Best disc height, found without using the derived optimum.
threshold = -spreading / drive
best = minimize_scalar(lambda h: disc_barrier(h, g_int),
                       bounds=(1.05 * threshold, 10 * threshold),
                       method="bounded", options={"xatol": 1e-6})
assert abs(best.x / (2 * threshold) - 1) < 1e-2
assert abs(best.fun / (4 * PI * g_met**2 * -spreading / drive**2) - 1) < 1e-6
assert abs(r_star * (1 - c_poor) / best.x - 1) < 1e-2

# The barrier expressed by the ratio of spreading cost to monolayer gain.
for gain in (0.01, 0.02, 0.04):
    ratio = -spreading / (layer * gain)
    predicted = 4 * PI / 3 * g_met * layer**2 * (2 + c_poor) * ratio**2
    assert abs(cap_barrier(g_int, gain)[1] / predicted - 1) < 1e-6
ratio_poor = -spreading / (layer * drive)
ratio_better = -spreading_better / (layer * drive)
minimum_barrier = cap_barrier(g_int, -spreading / layer)[1]


def crossover_radius(interface, thickness):
    """Cap radius at which caps and an extended film cost the same."""
    film = (g_met + interface - g_sub) / thickness

    def difference(radius):
        volume, cost = cap_volume_and_cost(radius, interface)
        return cost / volume - film
    return brentq(difference, 0.5, 2000)


for c_test in (-0.98, -0.2, 0.6):
    for thickness in (layer, 2 * layer):
        r_cross = crossover_radius(g_sub - g_met * c_test, thickness)
        assert abs(r_cross * (1 - c_test) / (3 * thickness) - 1) < 1e-6

r_equal = crossover_radius(g_int, layer)
atoms_equal = cap_volume_and_cost(r_equal, g_int)[0] / atom_volume
tall = 4 * layer
tall_volume, tall_cost = cap_volume_and_cost(tall / (1 - c_poor), g_int)
c_extreme = -0.98
r_extreme = crossover_radius(g_sub - g_met * c_extreme, layer)
log_delay = (g_star - g_better) / temperature / np.log(10)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (model parameters)")
show("metal surface energy", g_met, "eV/A^2", 3)
show("bare substrate energy", g_sub, "eV/A^2", 3)
show("interface energy, poor wetting", g_int, "eV/A^2", 3)
show("interface energy, better wetting", g_int_better, "eV/A^2", 3)
show("atomic volume", atom_volume, "A^3", 1)
show("layer height", layer, "A", 1)
show("driving force per atom", d_mu, "eV", 2)
show("driving force per volume", drive, "eV/A^3", 3)
show("temperature as energy", temperature, "eV", 2)
print("POOR WETTING")
show("cos(angle), Young", c_poor)
show("cos(angle), relaxed shape", c_relaxed)
show("contact angle", np.degrees(np.arccos(c_poor)), "deg", 1)
show("relaxed cost/(g_met V^(2/3))", shape_cost)
show("cap cost/(g_met V^(2/3))", (36 * PI * factor(c_poor))**(1 / 3))
show("spreading coefficient", spreading, "eV/A^2", 3)
show("factor f", factor(c_poor))
show("spreading cost/monolayer gain x", ratio_poor, "", 3)
show("critical radius", r_star, "A", 2)
show("critical cap height", r_star * (1 - c_poor), "A", 2)
show("atoms in critical cap", atoms_poor, "", 1)
show("free-sphere barrier (f=1)", cap_formula(-1.0), "eV", 3)
show("cap barrier", g_star, "eV", 3)
show("cap barrier", g_star / HARTREE, "hartree", 4)
show("cap barrier at x=1", minimum_barrier, "eV", 3)
show("1-layer film minus bare", -spreading - layer * drive, "eV/A^2", 3)
show("2-layer film minus bare", -spreading - 2 * layer * drive, "eV/A^2", 3)
show("2-layer disc barrier", disc_barrier(2 * layer, g_int), "eV", 3)
show("3-layer disc barrier", disc_barrier(3 * layer, g_int), "eV", 3)
show("best disc height", best.x, "A", 2)
show("best disc barrier", best.fun, "eV", 3)
show("cap/best disc barrier", g_star / best.fun, "", 3)
print("EQUAL VOLUME, POOR WETTING")
show("cap radius matching monolayer", r_equal, "A", 2)
show("cap height matching monolayer", r_equal * (1 - c_poor), "A", 2)
show("atoms in that cap", atoms_equal, "", 1)
show("monolayer cost per atom", -spreading / layer * atom_volume, "eV", 3)
show("cost per atom, cap 10 A high" if tall == 10 else
     "cost per atom, cap 4 layers high",
     tall_cost / tall_volume * atom_volume, "eV", 3)
show("f at cos(angle)=-0.98", factor(c_extreme), "", 5)
show("matching height there", r_extreme * (1 - c_extreme), "A", 2)
print("BETTER WETTING")
show("cos(angle)", c_better)
show("contact angle", np.degrees(np.arccos(c_better)), "deg", 1)
show("spreading coefficient", spreading_better, "eV/A^2", 3)
show("factor f", factor(c_better))
show("spreading cost/monolayer gain x", ratio_better, "", 3)
show("critical cap height", r_better * (1 - c_better), "A", 2)
show("atoms in critical cap", atoms_better, "", 1)
show("cap barrier", g_better, "eV", 3)
show("monolayer disc barrier", mono_better, "eV", 3)
show("log10(delay poor/better)", log_delay, "", 2)
print("no test failed")
```

Output:

```
INPUTS (model parameters)
metal surface energy: 0.050 eV/A^2
bare substrate energy: 0.030 eV/A^2
interface energy, poor wetting: 0.040 eV/A^2
interface energy, better wetting: 0.015 eV/A^2
atomic volume: 15.0 A^3
layer height: 2.5 A
driving force per atom: 0.30 eV
driving force per volume: 0.020 eV/A^3
temperature as energy: 0.05 eV
POOR WETTING
cos(angle), Young: -0.2000
cos(angle), relaxed shape: -0.2000
contact angle: 101.5 deg
relaxed cost/(g_met V^(2/3)): 4.1848
cap cost/(g_met V^(2/3)): 4.1848
spreading coefficient: -0.060 eV/A^2
factor f: 0.6480
spreading cost/monolayer gain x: 1.200
critical radius: 5.00 A
critical cap height: 6.00 A
atoms in critical cap: 22.6
free-sphere barrier (f=1): 5.236 eV
cap barrier: 3.393 eV
cap barrier: 0.1247 hartree
cap barrier at x=1: 2.356 eV
1-layer film minus bare: 0.010 eV/A^2
2-layer film minus bare: -0.040 eV/A^2
2-layer disc barrier: 4.909 eV
3-layer disc barrier: 4.909 eV
best disc height: 6.00 A
best disc barrier: 4.712 eV
cap/best disc barrier: 0.720
EQUAL VOLUME, POOR WETTING
cap radius matching monolayer: 6.25 A
cap height matching monolayer: 7.50 A
atoms in that cap: 44.2
monolayer cost per atom: 0.360 eV
cost per atom, cap 10 A high: 0.270 eV
f at cos(angle)=-0.98: 0.99970
matching height there: 7.50 A
BETTER WETTING
cos(angle): 0.3000
contact angle: 72.5 deg
spreading coefficient: -0.035 eV/A^2
factor f: 0.2817
spreading cost/monolayer gain x: 0.700
critical cap height: 3.50 A
atoms in critical cap: 9.8
cap barrier: 1.475 eV
monolayer disc barrier: 3.272 eV
log10(delay poor/better): 16.66
no test failed
```
